# Width of the d resonance from the localised orbital

## 1. Premises and conventions

- Rydberg units: $\hbar^2/2m=1$, lengths in bohr, energies in Ry. A free electron of wave number $\kappa$ has $E=\kappa^2$.
- One muffin-tin sphere of radius $R$ in a flat surrounding. $E$ and $V$ are counted from the flat level, the muffin-tin zero, so $V(r)=0$ for $r>R$. Inside, $V$ is spherical, real, independent of energy, and less singular than $r^{-2}$ at the origin.
- Non-relativistic motion, one spin direction, angular momentum $l\ge 1$; $l=2$ for d states.
- $j_l$ and $n_l$ are the spherical Bessel and Neumann functions, with $n_0(x)=-\cos x/x$. Their Wronskian is $j_l n_l'-j_l'n_l=1/x^2$. For $x\to0$,
$$j_l\to \frac{x^l}{(2l+1)!!},\qquad n_l\to-\frac{(2l-1)!!}{x^{l+1}} .$$

The real radial function $\phi(r)$, regular at the origin, obeys
$$(r^2\phi')'=\left[l(l+1)+r^2(V-E)\right]\phi. \tag{1}$$
Outside the sphere it defines the phase shift $\delta$:
$$\phi=A\left[j_l(\kappa r)\cos\delta-n_l(\kappa r)\sin\delta\right],\qquad r\ge R. \tag{2}$$

**Resonance.** At $E_r$ let $\delta=\pi/2$ (modulo $\pi$) with $d\delta/dE>0$. Since $d\cot\delta/dE=-\delta'/\sin^2\delta$, to first order $\cot\delta=-(E-E_r)\,\delta'(E_r)$. Insert this into $\sin^2\delta=1/(1+\cot^2\delta)$:
$$\sin^2\delta=\frac{(\Gamma/2)^2}{(E-E_r)^2+(\Gamma/2)^2},\qquad \Gamma\equiv\frac{2}{\delta'(E_r)} . \tag{3}$$
$\Gamma$ is the full width at half maximum of this linearised form. The task is to express $\delta'(E_r)$ through the orbital inside the sphere.

## 2. The overlap integral gives the outer amplitude

Define
$$M=\int_0^R j_l(\kappa r)\,V(r)\,\phi(r)\,r^2\,dr. \tag{4}$$
The free wave obeys (1) with $V=0$. Multiply (1) by $j_l$, multiply the free equation by $\phi$, and subtract:
$$\frac{d}{dr}\left[r^2\left(j_l\phi'-\phi\,\frac{dj_l}{dr}\right)\right]=r^2\,j_l V\phi .$$
The bracket vanishes at the origin. Integration to $R$ and insertion of (2) give
$$M=-A\sin\delta\;R^2\left(j_l\frac{dn_l}{dr}-n_l\frac{dj_l}{dr}\right)_R .$$
With $r$ as the variable the Wronskian is $1/(\kappa r^2)$. Hence
$$M=-\frac{A\sin\delta}{\kappa},\qquad\text{and at resonance}\quad M=-\frac{A}{\kappa}. \tag{5}$$

## 3. The norm gives the slope of the phase shift

**Inside.** Let a dot mean $\partial/\partial E$. Differentiating (1) gives
$$(r^2\dot\phi')'=\left[l(l+1)+r^2(V-E)\right]\dot\phi-r^2\phi .$$
Multiply by $\phi$, subtract $\dot\phi$ times (1), and integrate:
$$R^2(\phi\dot\phi'-\dot\phi\phi')_R=-N_{\rm in},\qquad N_{\rm in}=\int_0^R\phi^2r^2\,dr .$$
Division by $R^2\phi^2(R)$ yields
$$\frac{\partial}{\partial E}\left(\frac{\phi'}{\phi}\right)_R=-\frac{N_{\rm in}}{R^2\phi^2(R)} . \tag{6}$$

**Outside.** From (2), $\phi'/\phi$ at $R$ depends on $E$ through $\delta$ and through $\kappa$. At $\delta=\pi/2$,
$$\frac{\partial}{\partial\delta}\left(\frac{\phi'}{\phi}\right)_R=-\frac{1}{\kappa R^2n_l^2(\kappa R)} .$$
At fixed $\delta=\pi/2$ the ratio is $\lambda_l(\kappa R)/R$, with
$$\lambda_l(x)=\frac{x\,n_l'(x)}{n_l(x)} .$$
Because $E=x^2/R^2$, its energy derivative is $R\,\tau_l$, where $\tau_l=\lambda_l'(x)/2x$. The differential equation of $n_l$ gives $x\lambda_l'=l(l+1)-x^2-\lambda_l(\lambda_l+1)$, so
$$\tau_l(x)=\frac{l(l+1)-x^2-\lambda_l(\lambda_l+1)}{2x^2} . \tag{7}$$

**Matching.** Equate the total energy derivatives:
$$-\frac{N_{\rm in}}{R^2\phi^2(R)}=-\frac{\delta'}{\kappa R^2n_l^2}+R\,\tau_l .$$
At resonance $\phi(R)=-A\,n_l(\kappa R)$, so
$$\delta'(E_r)=\frac{\kappa}{A^2}\,N,\qquad N=N_{\rm in}+R^3\phi^2(R)\,\tau_l(\kappa R). \tag{8}$$
A rising phase requires $N>0$.

**Width.** Equation (5) gives $A^2=\kappa^2M^2$. With (3) and (8),
$$\Gamma=\frac{2\kappa M^2}{N}.$$
If the resonant orbital is scaled so that $N=1$,
$$\boxed{\;\Gamma=2\kappa M^2,\qquad M=\int_0^R j_l(\kappa r)\,V\,\phi\,r^2\,dr\;} \tag{9}$$
No expansion in $\kappa R$ has been made. Since (5) also reads $M=\phi(R)/[\kappa\,n_l(\kappa R)]$, an equivalent form is
$$\Gamma=\frac{2\phi^2(R)}{\kappa\,n_l^2(\kappa R)},\qquad N=1. \tag{10}$$

## 4. The localised orbital

**Meaning of $N$.** The function $x^{l+1}n_l$ is an even power series with a nonzero constant term. Therefore $\lambda_l=-(l+1)+a x^2+O(x^4)$. The equation for $x\lambda_l'$ then gives, at order $x^2$,
$$2a=-1+(2l+1)a\quad\Rightarrow\quad a=\frac{1}{2l-1} .$$
Hence $\tau_l\to 1/(2l-1)$ for $\kappa R\to0$. In the same limit the outer function $n_l$ becomes proportional to $r^{-l-1}$. The norm of such a tail is
$$\int_R^\infty \phi^2(R)\left(\frac{R}{r}\right)^{2l+2}r^2\,dr=\frac{R^3\phi^2(R)}{2l-1} .$$
The second term of $N$ thus becomes the norm of the tail, and $N=1$ becomes normalisation over all space.

**Definition.** Let $W(r)$ be the potential inside the sphere on a fixed energy scale, and let $v_0$ be the muffin-tin zero on that scale. With $\varepsilon=E+v_0$ and $V=W-v0$ inside, (1) contains $V-E=W-\varepsilon$. The logarithmic derivative
$$D(\varepsilon)=R\,\phi'(R)/\phi(R)$$
is therefore independent of $v_0$. The localised orbital $\phi_d$ is the interior solution at the energy $\varepsilon_d$ where
$$D(\varepsilon_d)=-(l+1),$$
continued smoothly by the tail $r^{-l-1}$ and normalised over all space. It too is independent of $v_0$.

## 5. Power law and reduced width

The resonance lies where
$$D(\varepsilon_r)=\lambda_l(\kappa R),\qquad \kappa^2=\varepsilon_r-v_0 . \tag{11}$$
By (6), $D$ has a nonzero negative slope at $\varepsilon_d$. So for small $\kappa R$ there is one root near $\varepsilon_d$. As $\kappa R\to0$, $\varepsilon_r\to\varepsilon_d$, $v_0\to\varepsilon_d$ and $\phi\to\phi_d$. With the small-argument form of $n_l$, (10) gives
$$\boxed{\;\frac{\Gamma}{\kappa^{2l+1}}\;\to\;\gamma_l=\frac{2R^{2l+2}\phi_d^2(R)}{[(2l-1)!!]^2}\;} \tag{12}$$
For d states $\Gamma\to\gamma_2\kappa^5$ with $\gamma_2=\tfrac29R^6\phi_d^2(R)$. One factor $\kappa$ stands explicitly in (9), and $M^2$ supplies $\kappa^{2l}$.

The overlap integral gives the same constant. In the limit $V\to W-\varepsilon_d$ and $j_l\to(\kappa r)^l/(2l+1)!!$, so
$$\frac{M}{\kappa^l}\to\frac{1}{(2l+1)!!}\int_0^R r^{l+2}\,(W-\varepsilon_d)\,\phi_d\,dr=-\frac{R^{l+1}\phi_d(R)}{(2l-1)!!}. \tag{13}$$
The last step repeats the subtraction of Section 2 with $r^l$ in place of $j_l$. It uses $R\phi_d'(R)=-(l+1)\phi_d(R)$, which produces the factor $-(2l+1)$. A common shift of $W$ and $\varepsilon_d$ cancels in (13).

The muffin-tin zero thus enters the leading width through $\kappa$ alone. At finite $\kappa R$ the reduced width $\Gamma/\kappa^{2l+1}$ retains a dependence on $v_0$, through $n_l(\kappa R)$ and the change of the orbital in (10).

**How $\kappa$ follows the zero.** Let $\rho=R^3\phi^2(R)/N_{\rm in}$. Differentiate (11) with respect to $\kappa^2$. By (6) the left side is $-(R^2/\rho)\,d\varepsilon_r/d\kappa^2$, and the right side is $R^2\tau_l$. Hence
$$\frac{d\varepsilon_r}{d\kappa^2}=-\rho\tau_l,\qquad \frac{dv_0}{d\kappa^2}=-(1+\rho\tau_l). \tag{14}$$
Since $1+\rho\tau_l=N/N_{\rm in}>0$, lowering the zero raises $\kappa^2$.

## 6. Illustration: a model sphere for an iron electrode

Take one spin direction in a model muffin-tin sphere that stands for an atom in the iron electrode of a magnetic memory cell. The potential and all parameters are assumed, so the widths are those of the model. The assumed radius is $R=$ 2.3 bohr.

**Orbital.** Assume $\phi_d\propto r^2e^{-\zeta r}$ inside. Equation (1) then requires
$$W-\varepsilon_d=\zeta^2-\frac{6\zeta}{r} .$$
The condition $D(\varepsilon_d)=2-\zeta R=-3$ fixes $\zeta=5/R$.

**Other energies.** Put $y=r/R$ and $P^2=25-(\varepsilon-\varepsilon_d)R^2$. The interior equation becomes
$$(y^2f')'=(6+P^2y^2-30y)f .$$
Substituting $f=y^2e^{-Py}F(2Py)$ turns it into Kummer's equation, with the regular solution
$$F={}_1F_1(a;6;2Py),\qquad a=3-\frac{15}{P}.$$
Therefore
$$D=2-P+\frac{Pa}{3}\,\frac{{}_1F_1(a+1;7;2P)}{{}_1F_1(a;6;2P)} .$$
For $P\ge5$ we have $a\ge0$. All terms of the series for $F$ are then non-negative and the first is 1, so the orbital has no node for $0<r\le R$.

**Procedure.** Two positions of the muffin-tin zero are chosen so that the resonance lies at the assumed heights $\kappa^2=$ 0.30 Ry (case 1) and 0.40 Ry (case 2) above it. For each:

1. Form $x=\kappa R$ and $\lambda_2(x)$, and solve $D=\lambda_2$ for $P$ between 5 and 6.
2. Evaluate $\rho=f^2(1)\big/\int_0^1f^2y^2\,dy$ and $\tau_2$ from (7).
3. Integrate (4) with $R^2V=P^2+x^2-30/y$, and normalise to $N=1$.
4. Insert $M$ into (9).

Equation (10) provides the same width in the form
$$\Gamma=\frac{2\rho}{R^2\,x\,n_2^2(x)\,(1+\rho\tau_2)} .$$

| Quantity | Case 1 | Case 2 |
|---|---|---|
| $\kappa R$ | 1.26 | 1.45 |
| $\lambda_2$ | −2.41 | −2.26 |
| $P$ | 5.05 | 5.06 |
| $\rho$ | 0.887 | 0.936 |
| $\tau_2$ | 0.323 | 0.248 |
| $v_0-\varepsilon_d$ (Ry) | −0.390 | −0.516 |
| $M$ (bohr$^{-1/2}$) | −0.216 | −0.274 |
| $\Gamma$ (Ry) | 0.0509 | 0.0950 |
| $\Gamma$ (eV) | 0.693 | 1.29 |
| $\Gamma/\kappa^5$ (bohr$^3$) | 1.03 | 0.939 |

From case 1 to case 2 the muffin-tin zero is lowered by 0.126 Ry. The width grows by a factor of 1.87, while the reduced width falls by 9.1 per cent. The mean exponent $\Delta\ln\Gamma/\Delta\ln\kappa$ between the two cases is 4.34, against 5 in the limit.

The limiting constant follows from $P=5$. With $\rho_d=e^{-10}\big/\int_0^1y^6e^{-10y}\,dy$ and normalisation over all space,
$$\gamma_2=\frac{2R^3}{9}\,\frac{\rho_d}{1+\rho_d/3}=1.58\ \text{bohr}^3 .$$
Both reduced widths in the table lie below this limit.